**Dislocation arrays at a square interface, located by pairing atoms**

For a square net of period $b$ and its image under a misfit $f$ and a twist $\theta$ (in radians), the program tests the spacing $D\simeq b/\sqrt{f^2+\theta^2}$ and the screw-to-edge ratio $\theta/f$ of the two dislocation arrays. It pairs each film atom with its nearest substrate site, fits lines to the places where the pairing changes, and asserts that their spacing and direction agree with the O-lattice formulas for four combinations of $f$ and $\theta$. Matrix square roots test the ratio in the median lattice, and high-precision arithmetic tests the first correction to the spacing. A numerical minimization tests only the algebra of the residual-strain formula, for an assumed energy of isolated dislocations. For an InP film on GaAs (001) with rough lattice parameters and a twist of 2 degrees, the small-angle law gives 7.64 nm, and both the exact formula and the atom count give 7.87 nm. For a nearly matched boundary with $f=0.001$ and a twist of 3 degrees, the ratio is 52.4 in the median lattice but 22.1 in the substrate lattice, while the character angles differ by only 1.5 degrees. The output also gives small-angle estimates for the thermal change of misfit, residual strain and 60-degree dislocations, and the spacing of the lines that a tilt adds. The residual strain and its effect on the spacing are overestimates: for the closely spaced array they are smaller by a factor of about 4 to 14, depending on the core radius.

## Check in Python

```python
"""
Result under test: a square net of period b and its image under
A = (1+f) R(theta) meet in a plane. For small misfit f and twist theta
(radians) the interface has two perpendicular dislocation arrays with
    spacing D = b / sqrt(f^2 + theta^2),   screw/edge = theta / f,
the ratio being taken with the Burgers vector in the median lattice.
Plane vectors are complex numbers x + i y. T = 1 - exp(-i theta)/(1+f)
is the O-lattice operator I - A^-1. The character angle phi has
tan(phi) = screw/edge. Lengths are in units of b unless a name says nm.
The independent road is explicit: atoms are paired with nearest sites and
dislocations are located where the pairing changes.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import sqrtm
from scipy.optimize import minimize_scalar


def o_operator(f, theta):
    return 1 - np.exp(-1j * theta) / (1 + f)


def spacing_exact(f, theta):
    return (1 + f) / np.sqrt(f**2 + 4 * (1 + f) * np.sin(theta / 2)**2)


def spacing_small(f, theta):
    return 1 / np.hypot(f, theta)


def ratio_substrate(f, theta):
    return np.sin(theta) / (f + 1 - np.cos(theta))


def ratio_median(f, theta):
    return (2 + f) * np.tan(theta / 2) / f


def angle_gap(a, b):
    return abs(np.angle(np.exp(1j * (a - b))))


def pair_atoms(f, theta, half):
    """Film atom positions and the index shift to the nearest substrate site."""
    index = np.arange(-half, half + 1)
    n1, n2 = np.meshgrid(index, index, indexing="ij")
    atoms = (1 + f) * np.exp(1j * theta) * (n1 + 1j * n2)
    shift1 = np.rint(atoms.real).astype(int) - n1
    shift2 = np.rint(atoms.imag).astype(int) - n2
    return atoms, (shift1, shift2)


def wall_points(atoms, shift, lower):
    """Midpoints of neighbour bonds across which shift goes lower -> lower+1."""
    found = []
    for first, second in (((slice(None, -1), slice(None)),
                           (slice(1, None), slice(None))),
                          ((slice(None), slice(None, -1)),
                           (slice(None), slice(1, None)))):
        s, t = shift[first], shift[second]
        hit = (np.minimum(s, t) == lower) & (np.maximum(s, t) == lower + 1)
        found.append(0.5 * (atoms[first][hit] + atoms[second][hit]))
    return np.concatenate(found)


def counted_array(atoms, shift, burgers):
    """Spacing and character angle of one array, from fitted wall lines."""
    low, high = -4, 3
    wall_a = wall_points(atoms, shift, low)
    wall_b = wall_points(atoms, shift, high)
    moment = (np.sum((wall_a - wall_a.mean())**2)
              + np.sum((wall_b - wall_b.mean())**2))
    line = np.exp(0.5j * np.angle(moment))
    normal = -1j * line
    gap = wall_b.mean() - wall_a.mean()
    if (gap * np.conj(normal)).real < 0:
        normal = -normal
    spacing = (gap * np.conj(normal)).real / (high - low)
    return spacing, np.angle(burgers * np.conj(normal))


# ---------- example: InP film bonded to GaAs, rough typical values ----------
a_sub_nm, a_film_nm, twist_deg = 0.565, 0.587, 2.0
b_nm = a_sub_nm / np.sqrt(2)
f_ex = a_film_nm / a_sub_nm - 1
th_ex = np.radians(twist_deg)
f_tw, twist_tw_deg = 0.001, 3.0
th_tw = np.radians(twist_tw_deg)

# ---------- atom counting against the formulas ----------
counted = {}
cases = {"example": (f_ex, th_ex), "twist": (f_tw, th_tw),
         "compressive": (-0.02, 0.01), "mixed": (0.015, 0.03)}
for name, (f, th) in cases.items():
    atoms, shifts = pair_atoms(f, th, 400)
    T = o_operator(f, th)
    # centre of the cell whose pairing shift is (3,0) is an O-point;
    # half an atom spacing is the resolution of the count
    cell = atoms[(shifts[0] == 3) & (shifts[1] == 0)]
    assert abs(cell.mean() - 3 / T) < 0.5
    for axis, burgers in enumerate((1.0, 1j)):
        D, phi = counted_array(atoms, shifts[axis], burgers)
        # tolerances: staircase error of a wall followed over ~800 atoms
        assert abs(D / spacing_exact(f, th) - 1) < 2e-3
        phi_sub = np.arctan2(np.sin(th), f + 1 - np.cos(th))
        assert angle_gap(phi, phi_sub) < 2e-3
        # leading-order laws, with errors of first order in f and theta
        assert abs(D / spacing_small(f, th) - 1) < abs(f) + 2e-3
        phi_med = phi + th / 2
        assert angle_gap(phi_med, np.arctan2(th, f)) < abs(f) / 2 + 2e-3
        # edge content carries the misfit, screw content carries the twist
        content = np.sqrt(1 + f) * np.exp(1j * phi_med) / D
        room = f**2 + 3e-3 * np.hypot(f, th)
        assert abs(content.real - f) < room
        assert abs(content.imag - th) < room
        if axis == 0:
            counted[name] = (D, phi)

# in the twist case the count must see the half-twist turn of the reference
turn_seen = np.arctan2(th_tw, f_tw) - counted["twist"][1]
assert abs(turn_seen - th_tw / 2) < 3e-3

# patch-size convergence of the counted example spacing
atoms, shifts = pair_atoms(f_ex, th_ex, 200)
D_half_patch, _ = counted_array(atoms, shifts[0], 1.0)
patch_shift = abs(D_half_patch / counted["example"][0] - 1)
assert patch_shift < 5e-3

# ---------- median lattice by matrix square roots ----------
for f, th in cases.values():
    c, s = np.cos(th), np.sin(th)
    root = np.real(sqrtm((1 + f) * np.array([[c, -s], [s, c]])))
    M = root - np.linalg.inv(root)
    assert abs(M[1, 0] / M[0, 0] / ratio_median(f, th) - 1) < 1e-8
    b_median = np.linalg.norm(root[:, 0])
    x_o = np.linalg.solve(M, root[:, 0])
    assert abs(b_median - np.sqrt(1 + f)) < 1e-10
    assert abs(np.linalg.norm(x_o) / spacing_exact(f, th) - 1) < 1e-8

# ---------- first correction to the spacing, from the O-lattice operator ----
mp.mp.dps = 40
for p, q in ((1, 2), (3, 1), (-2, 1)):
    scale = mp.mpf(10)**(-8)
    f, th = p * scale, q * scale
    D = 1 / abs(1 - mp.exp(-1j * th) / (1 + f))
    relative = D * mp.sqrt(f**2 + th**2) - 1
    predicted = f * (2 * f**2 + th**2) / (2 * (f**2 + th**2))
    assert abs(relative / predicted - 1) < 1e-6

# ---------- sizes of neglected effects for the example ----------
D_small_nm = b_nm * spacing_small(f_ex, th_ex)
D_exact_nm = b_nm * spacing_exact(f_ex, th_ex)
first_corr = f_ex * (2*f_ex**2 + th_ex**2) / (2*(f_ex**2 + th_ex**2))

expansion_gap, delta_T = 1e-6, 500.0      # rough, 1/K and K
df_thermal = expansion_gap * delta_T
dD_thermal = spacing_small(f_ex - df_thermal, th_ex) \
    / spacing_small(f_ex, th_ex) - 1

h_nm, nu = 200.0, 0.3                     # film thickness, Poisson ratio
log_term = np.log(h_nm / b_nm) + 1


def film_energy(strain):
    """Energy per area over shear modulus: biaxial film + isolated edge lines."""
    elastic = 2 * (1 + nu) / (1 - nu) * strain**2 * h_nm
    lines = 2 * (f_ex - strain) / b_nm
    return elastic + lines * b_nm**2 * log_term / (4 * np.pi * (1 - nu))


best = minimize_scalar(film_energy, bounds=(0, f_ex), method="bounded",
                       options={"xatol": 1e-11})
residual = b_nm * log_term / (8 * np.pi * (1 + nu) * h_nm)
assert abs(best.x / residual - 1) < 1e-3
dD_residual = spacing_small(f_ex - residual, th_ex) \
    / spacing_small(f_ex, th_ex) - 1

tilt_deg = 0.1
tilt_spacing_nm = (a_sub_nm / 2) / np.radians(tilt_deg)

# in-plane edge part of a 60-degree dislocation on a [110] line
b60 = a_sub_nm / 2 * np.array([1.0, 0.0, 1.0])
line60 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
across60 = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
assert abs(b60 @ line60 / np.linalg.norm(b60) - 0.5) < 1e-12
D60_nm = abs(b60 @ across60) / f_ex
D90_nm = b_nm / f_ex

# ---------- output ----------
print("EXAMPLE: InP film on GaAs (001), rough lattice parameters")
print(f"substrate lattice parameter      {a_sub_nm:.3f} nm")
print(f"film lattice parameter           {a_film_nm:.3f} nm")
print(f"Burgers length b                 {b_nm:.4f} nm")
print(f"misfit f                         {f_ex:.5f}")
print(f"twist                            {twist_deg:.1f} deg")
print(f"twist theta                      {th_ex:.5f} rad")
print(f"sqrt(f^2+theta^2)                {np.hypot(f_ex, th_ex):.5f}")
print(f"spacing, small-angle law         {D_small_nm:.3f} nm")
print(f"spacing, exact O-lattice         {D_exact_nm:.3f} nm")
print(f"spacing, counted from atoms      {b_nm*counted['example'][0]:.3f} nm")
print(f"shift on halving patch side      {100*patch_shift:.3f} %")
print(f"exact minus small law, relative  {100*(D_exact_nm/D_small_nm-1):.2f} %")
print(f"first-order correction predicts  {100*first_corr:.2f} %")
print(f"screw/edge, theta/f              {th_ex/f_ex:.4f}")
print(f"screw/edge, exact, median ref.   {ratio_median(f_ex, th_ex):.4f}")
print(f"screw/edge, exact, substrate ref.{ratio_substrate(f_ex, th_ex):.4f}")
phi_ex = np.arctan2(th_ex, f_ex)
print(f"character angle atan(theta/f)    {np.degrees(phi_ex):.2f} deg")
print(f"edge part of b, small law        {b_nm*np.cos(phi_ex):.4f} nm")
print(f"screw part of b, small law       {b_nm*np.sin(phi_ex):.4f} nm")
print("NEGLECTED EFFECTS, same example")
print(f"expansion mismatch (rough)       {expansion_gap:.1e} 1/K")
print(f"temperature change               {delta_T:.0f} K")
print(f"misfit change from expansion     {df_thermal:.1e}")
print(f"its effect on spacing            {100*dD_thermal:.2f} %")
print(f"film thickness                   {h_nm:.0f} nm")
print(f"Poisson ratio (rough)            {nu:.1f}")
print(f"residual strain, isolated lines  {residual:.2e}")
print(f"its effect on spacing            {100*dD_residual:.2f} %")
print(f"relative tilt                    {tilt_deg:.1f} deg")
print(f"spacing of added tilt lines      {tilt_spacing_nm:.0f} nm")
print(f"no twist: small-law D, edge      {D90_nm:.2f} nm")
print(f"no twist: small-law D, 60-deg    {D60_nm:.2f} nm")
print("MODEL TWIST BOUNDARY, nearly matched")
print(f"misfit f                         {f_tw:.4f}")
print(f"twist                            {twist_tw_deg:.1f} deg")
print(f"twist theta                      {th_tw:.5f} rad")
print(f"theta^2/2                        {th_tw**2/2:.5f}")
print(f"spacing/b, small-angle law       {spacing_small(f_tw, th_tw):.3f}")
print(f"spacing/b, counted from atoms    {counted['twist'][0]:.3f}")
print(f"screw/edge, theta/f              {th_tw/f_tw:.2f}")
print(f"screw/edge, exact, median ref.   {ratio_median(f_tw, th_tw):.2f}")
print(f"screw/edge, exact, substrate ref.{ratio_substrate(f_tw, th_tw):.2f}")
print(f"angle atan(theta/f)              "
      f"{np.degrees(np.arctan2(th_tw, f_tw)):.2f} deg")
print(f"angle counted, substrate ref.    "
      f"{np.degrees(counted['twist'][1]):.2f} deg")
print(f"difference of these angles       {np.degrees(turn_seen):.2f} deg")
print("no test failed")
```

It prints:

```
EXAMPLE: InP film on GaAs (001), rough lattice parameters
substrate lattice parameter      0.565 nm
film lattice parameter           0.587 nm
Burgers length b                 0.3995 nm
misfit f                         0.03894
twist                            2.0 deg
twist theta                      0.03491 rad
sqrt(f^2+theta^2)                0.05229
spacing, small-angle law         7.640 nm
spacing, exact O-lattice         7.870 nm
spacing, counted from atoms      7.870 nm
shift on halving patch side      0.005 %
exact minus small law, relative  3.01 %
first-order correction predicts  3.03 %
screw/edge, theta/f              0.8965
screw/edge, exact, median ref.   0.9140
screw/edge, exact, substrate ref.0.8825
character angle atan(theta/f)    41.88 deg
edge part of b, small law        0.2975 nm
screw part of b, small law       0.2667 nm
NEGLECTED EFFECTS, same example
expansion mismatch (rough)       1.0e-06 1/K
temperature change               500 K
misfit change from expansion     5.0e-04
its effect on spacing            0.71 %
film thickness                   200 nm
Poisson ratio (rough)            0.3
residual strain, isolated lines  4.41e-04
its effect on spacing            0.63 %
relative tilt                    0.1 deg
spacing of added tilt lines      162 nm
no twist: small-law D, edge      10.26 nm
no twist: small-law D, 60-deg    5.13 nm
MODEL TWIST BOUNDARY, nearly matched
misfit f                         0.0010
twist                            3.0 deg
twist theta                      0.05236 rad
theta^2/2                        0.00137
spacing/b, small-angle law       19.095
spacing/b, counted from atoms    19.112
screw/edge, theta/f              52.36
screw/edge, exact, median ref.   52.40
screw/edge, exact, substrate ref.22.08
angle atan(theta/f)              88.91 deg
angle counted, substrate ref.    87.40 deg
difference of these angles       1.50 deg
no test failed
```
